# Effective Charge and Compensating Electron of Hydride on an Oxide Site

## Problem

A crystal is built from metal ions M$^{2+}$ and oxide ions O$^{2-}$ in equal numbers and has an energy gap. One oxide ion is replaced by a hydride ion H$^-$, whose filled 1s level lies below the gap. All other ions keep their formal charges.

(a) Find the effective charge of the substituted site, with the perfect crystal as the zero of charge.

(b) The replacement is made by taking out a neutral oxygen atom and putting in a neutral hydrogen atom. How many electrons are left outside the closed-shell ions? Write the balanced reaction with H$_2$ and O$_2$ gas.

(c) Metal and anion orbitals mix, so the bonds are partly covalent. Check (b) by counting electrons and states, without using formal charges.

(d) With mixing, the charge found on the hydrogen site is not an integer. How does this agree with (a)?

(e) Under what conditions do the leftover electrons become free carriers? Estimate the binding energy of one electron to the isolated defect, for a band mass $m=0.3$ and a relative permittivity $\varepsilon=10$.

Charges are in units of the elementary charge $e$. The algebra uses atomic units, in which $\hbar$, the electron mass, $e$ and $4\pi\varepsilon_0$ equal one.

## Hints

1. An effective charge is a difference between two charges on the same site.
2. In (b), the crystal is neutral before and after the exchange. Add up the charges of all the ions and see what is missing.
3. In (c), an occupant changes two things: the number of valence electrons and the number of states below the gap. Each state holds two electrons.
4. In (d), look at the neighbours as well as the site itself.
5. In (e), far from the defect the electron sees a screened point charge. Try a wave function $e^{-r/a}$.

## Solution

### (a) The effective charge

The perfect crystal, with O$^{2-}$ on the site, is the reference. The effective charge is therefore the charge now present minus the charge that was there before:

$$q_{\rm eff}=q(\mathrm{H^-})-q(\mathrm{O^{2-}})=(-1)-(-2)=+1 .$$

The hydride ion is negative, but less negative than the ion it replaces. Relative to the perfect crystal, the site is positive. The charges of the metal ions cancel in the difference, so the result does not depend on them.

In the usual defect notation the site is written $\mathrm{H_O^{\bullet}}$. The subscript names the site, a dot means effective charge $+1$, a prime means $-1$, and a cross means zero.

### (b) The compensating electron

Let there be $N$ metal and $N$ oxygen sites. After the replacement the ions carry the total charge

$$Q_{\rm ions}=2N-2(N-1)-1=+1 .$$

Only neutral atoms were exchanged, so the whole crystal is still neutral. If $n$ electrons lie outside the closed shells, then $Q_{\rm ions}-n=0$, and $n=1$.

The same result follows from the atoms. The oxide ion leaves as a neutral atom and leaves two electrons behind. The arriving hydrogen atom takes one of them to become H$^-$. One remains.

With molecular gases the reaction is

$$\mathrm{O_O^{\times}}+\tfrac12\mathrm{H_2}\;\rightarrow\;\mathrm{H_O^{\bullet}}+\mathrm{e'}+\tfrac12\mathrm{O_2}.$$

Each side has one oxygen atom, one hydrogen atom and one oxygen site. The effective charge is zero on the left and $+1-1=0$ on the right. The reaction states the balance; it does not say whether the exchange is energetically favourable.

### (c) Counting states

Take one s orbital on each metal, and one s and three p orbitals on each oxygen. A metal atom brings 2 valence electrons and an oxygen atom brings 6, so the perfect crystal has $2N+6N=8N$ electrons. Without mixing, the $4N$ oxygen orbitals lie below the gap and hold $2\times4N=8N$ electrons. They are just filled.

Now turn the mixing on gradually. The levels move continuously, so the number below the middle of the gap can change only if a level crosses that energy. If none does, the count made without mixing remains valid.

Replacing oxygen by hydrogen changes the number of electrons by $\Delta N_e=1-6=-5$, and the number of states below the gap by $\Delta N_s=1-4=-3$. The surplus was zero before, so it is now

$$n=\Delta N_e-2\,\Delta N_s=-5-2(-3)=+1 .$$

The replacement removes room for six electrons but takes away five. One electron has no place below the gap.

A model crystal with 256 metal and 256 oxygen sites, repeated periodically, shows whether the count survives real mixing. It has the rock-salt arrangement, a nearest metal–oxygen distance of 2.10 Å and round parameters, which are listed in the numerical output. Its gap is 3.88 eV. Diagonalization gives 1024 states below the gap for 2048 electrons. With one hydride in place there are 1021 such states and

$$2048-6+1=2043$$

electrons. The surplus is $2043-2\times1021=1$.

The extra electron goes into the lowest state above the gap. This state lies 0.017 eV above the band edge of the perfect crystal. Its largest weight on any one site is 0.0040, close to the value $1/256\approx0.0039$ for an even spread over the metal sites. In this model the electron is therefore not attached to hydrogen. The model contains no interaction between electrons, no lattice relaxation and no attraction by the defect charge, so the small shift is not a donor binding energy. Part (e) adds the attraction.

### (d) Local charge and effective charge

Define the charge of a site as its core charge minus its electron population, with all states below the gap filled and the surplus electron left out. In the model, hydrogen then has the charge $-0.882$, while an oxygen in the perfect crystal has $-1.767$. Their difference is

$$-0.882-(-1.767)=0.885,$$

which is less than one. (The last digit is affected by rounding; the output gives 0.8855.) The missing part is on the neighbours, whose populations also change when the occupant changes.

Summed over the whole cell, the excess charge follows from the counts in (c). The core charge changes by the same amount as the number of valence electrons of the neutral atoms, so

$$\Delta Q=\Delta N_e-2\,\Delta N_s=+1 .$$

This sum is an integer because filled states hold whole electrons, whatever the mixing. It remains to see where the charge sits. The table gives the excess charge inside spheres centred on hydrogen, for the full metal–anion hopping and for half of it.

| Radius (Å) | Full hopping | Half hopping |
|---|---|---|
| 0 | 0.886 | 0.962 |
| 2.10 | 0.979 | 0.998 |
| 2.97 | 0.998 | 1.000 |
| 4.20 | 1.002 | 1.000 |
| 6.30 | 1.001 | 1.000 |

Weaker hopping brings the local charge on hydrogen closer to the ionic value, from $-0.882$ to $-0.956$. The enclosed excess tends to $+1$ in both cases. At full hopping it slightly exceeds one at 4.20 Å; since the whole cell has $+1$, the sites farther out carry a small negative remainder.

Formal charges thus give the correct total even where they do not describe the charge on a single site. The model leaves out the interaction between electrons. In a real dielectric, polarization also screens the defect: the net charge inside a large sphere tends to $1/\varepsilon$, and the rest of the $+1$ appears at the surface of the crystal. The distant potential is then $1/(\varepsilon r)$ instead of $1/r$, and the $+1$ in the numerator is the effective charge found in (a).

### (e) When the electron is free

The effective charge attracts the electron it has released from the ionic shells. For an isolated defect and a simple isotropic band, the slowly varying part $\psi$ of the electron's wave function obeys

$$-\frac{1}{2m}\nabla^2\psi-\frac{1}{\varepsilon r}\psi=E\psi .$$

Insert $\psi=e^{-r/a}$. Since $\nabla^2\psi=\psi''+2\psi'/r$,

$$\nabla^2\psi=\left(\frac1{a^2}-\frac{2}{ar}\right)\psi,$$

and the equation becomes

$$-\frac{1}{2ma^2}+\frac{1}{r}\left(\frac{1}{ma}-\frac1\varepsilon\right)=E .$$

This must hold at every $r$, so the bracket vanishes. This gives $a=\varepsilon/m\equiv a^*$ and $E=-1/(2ma^{*2})=-m/(2\varepsilon^2)$. The function has no node, so it is the ground state. The binding energy, measured from the band edge, is

$$E_b=\frac{m}{2\varepsilon^2}=\frac{0.3}{2\times10^2}=0.0015\ \text{hartree}=0.0408\ \text{eV}.$$

The radius is $a^*=10/0.3=33.3$ bohr, or 17.6 Å. Using $\int_0^\infty r^k e^{-2r/a^*}dr=k!\,(a^*/2)^{k+1}$, the mean distance from the defect is

$$\langle r\rangle=\frac{\int_0^\infty r^3e^{-2r/a^*}dr}{\int_0^\infty r^2e^{-2r/a^*}dr}=\frac{6\,(a^*/2)^4}{2\,(a^*/2)^3}=\frac{3a^*}{2},$$

which is 26.5 Å. A solution of the radial equation on a grid agrees with both formulas.

This distance is much larger than the 2.10 Å between neighbouring ions, which is what the use of a band mass and a permittivity requires. It also exceeds the 16.8 Å side of the model cell in (c), so that cell would be too small to describe the bound state even if the attraction were included.

When the donors are far apart, the electron becomes a carrier if heat frees it from this weak binding. When they are so close that their orbitals overlap strongly, the electrons can move from donor to donor and may be mobile even without heat. How many donors are ionized depends on temperature, on $E_b$ and on the donor concentration. The permittivity meant here is the static one, which includes the displacement of the ions. Its use assumes that $E_b$ is small compared with the energies of the optical lattice vibrations; otherwise the ions screen the charge only partly and the estimate is too crude. A large mass or a small permittivity raises $E_b$ and shrinks the orbital. Once $a^*$ is comparable with the ion spacing, the estimate fails. The electron may also distort the lattice and trap itself on a metal ion, which this equation does not describe.

Another defect can take the electron as well. Nitrogen on an oxygen site brings 5 electrons and 4 orbitals, so $\Delta N_e=-1$ and $\Delta N_s=0$. The surplus is $-1$: one hole, or room for one electron. A hydride and a nitride ion, far apart in the same crystal, compensate each other and leave no carrier. The effective charge of the hydride site is still $+1$. The charge belongs to the site, while the fate of the electron depends on the whole crystal.

## Variation 1: hydrogen fills an existing vacancy

**Question.** An oxygen atom has already left the crystal. How many electrons lie outside the closed shells before and after a hydrogen atom enters the empty site as hydride?

**Solution.** The empty site has the effective charge $0-(-2)=+2$. In the state count, $\Delta N_e=-6$ and $\Delta N_s=-4$, so the surplus is $-6+8=+2$, as the model crystal also gives. Hydrogen then enters:

$$\mathrm{V_O^{\bullet\bullet}}+2\mathrm{e'}+\tfrac12\mathrm{H_2}\;\rightarrow\;\mathrm{H_O^{\bullet}}+\mathrm{e'} .$$

Here V denotes the vacancy. The surplus falls from two to one, because the hydrogen atom takes up an electron. Whether hydrogen adds or removes electrons thus depends on the starting point: it adds one relative to the perfect crystal and removes one relative to the crystal with a vacancy. In a real oxide the two electrons of the vacancy may be localized there, so the surplus is not automatically the number of carriers.

## Variation 2: the hydrogen level lies above the gap

**Question.** Suppose the hydrogen 1s level lay far above the gap instead of below it. What would the effective charge and the surplus be?

**Solution.** The level is no longer among those filled below the gap, so hydrogen is present as a proton, H$^+$. The effective charge is

$$q_{\rm eff}=(+1)-(-2)=+3 .$$

The four oxygen states are lost and none is gained below the gap. Hence $\Delta N_s=-4$, while $\Delta N_e=-5$ as before, and the surplus is $-5+8=+3$. The model crystal gives the same number with the hydrogen level set at 10 eV, well above the conduction-band edge at 0.88 eV.

This case shows what the word "hydride" assumes. Charge counting gives the consequences of a filled 1s level below the gap, but it cannot show that the level lies there. In a given oxide, that must come from experiment or from a calculation of the electronic structure that includes the interactions and the relaxation of the lattice.

## Computed values

```
Metal sites: 256; oxygen sites: 256
Nearest metal-oxygen distance: 2.10 angstrom
Metal s level: 4.0 eV
Oxygen s, p levels: -18.0, -3.0 eV
Hydride s level: -5.0 eV
Metal-metal hopping: -0.3 eV
Metal-oxygen s-s, s-p hopping: -0.5, 1.2 eV
Metal-hydrogen hopping: -1.0 eV
Perfect valence top: -3.000 eV
Perfect conduction bottom: 0.877 eV
Perfect gap: 3.877 eV
Perfect valence electrons: 2048
Perfect states below gap: 1024
Surplus electrons, H on O site: +1
Surplus electrons, F on O site: +1
Surplus electrons, N on O site: -1
Surplus electrons, vacancy on O site: +2
Surplus electrons, H high level on O site: +3
  s level in that case: 10.0 eV
Hydride-cell valence electrons: 2043
Hydride-cell states below gap: 1021
Surplus-electron level minus perfect edge: 0.0168 eV
Largest weight of that state on one site: 0.0040
Metal-anion hopping factor: 1.0
  Local charge on O in host: -1.767 e
  Local charge on H: -0.882 e
  Excess charge within 0.00 angstrom: 0.8855 e
  Excess charge within 2.10 angstrom: 0.9790 e
  Excess charge within 2.97 angstrom: 0.9979 e
  Excess charge within 4.20 angstrom: 1.0023 e
  Excess charge within 6.30 angstrom: 1.0006 e
Metal-anion hopping factor: 0.5
  Local charge on O in host: -1.919 e
  Local charge on H: -0.956 e
  Excess charge within 0.00 angstrom: 0.9623 e
  Excess charge within 2.10 angstrom: 0.9982 e
  Excess charge within 2.97 angstrom: 0.9999 e
  Excess charge within 4.20 angstrom: 1.0002 e
  Excess charge within 6.30 angstrom: 1.0001 e
Band mass: 0.3 electron masses
Relative permittivity: 10.0
Donor binding, grid: 0.04082 eV
Donor binding, formula: 0.04082 eV
Donor radius a*: 17.639 angstrom
Mean radius, grid: 26.459 angstrom
Mean radius, formula: 26.459 angstrom
```
